# Relaxation energy of a core hole shared among distant equivalent atoms: verification in Python

```python
# Result under test: in unrestricted Hartree-Fock, a core hole spread equally
# over n distant equivalent atoms has linear-response relaxation energy R/n,
# where R belongs to a hole localized on one atom. Without linearization the
# distant-atom value is n*r(1/n); r(x) is the relaxation energy of one atom
# with hole occupation x (frozen-orbital energy minus self-consistent energy).
# Example: Mn atoms, 3d5 4s2, hole in the minority-spin 3p_z orbital.
# Internal units are hartree and bohr; printed units are eV, meV and nm.
from itertools import product
import numpy as np
from scipy import constants
from scipy.linalg import eigh, block_diag
from pyscf import gto, scf, ao2mo, lib

lib.num_threads(1)
EV = constants.physical_constants["Hartree energy in eV"][0]
BOHR_NM = constants.physical_constants["Bohr radius"][0] * 1e9

# Reflection parities (x, y, z) of real s, p and d functions in pyscf order.
PARITY = {0: [(1, 1, 1)],
          1: [(-1, 1, 1), (1, -1, 1), (1, 1, -1)],
          2: [(-1, -1, 1), (1, -1, -1), (1, 1, 1), (-1, 1, -1), (1, 1, 1)]}
# Occupied radial functions per angular component: (majority, minority) spin.
FILLING = {0: (4, 4), 1: (2, 2), 2: (1, 0)}


def make_system(basis, moved=(), spacing_nm=0.0):
    """Atoms at +-spacing/2 along each axis in 'moved'; one atom if empty."""
    half = 0.5 * spacing_nm / BOHR_NM
    positions = []
    for site in product((1, -1), repeat=len(moved)):
        point = [0.0, 0.0, 0.0]
        for axis, sign in zip(moved, site):
            point[axis] = sign * half
        positions.append(point)
    shells = [s for s in gto.basis.load(basis, "Mn") if s[0] < 3]
    mol = gto.M(atom=[("Mn", p) for p in positions], basis={"Mn": shells},
                unit="Bohr", spin=5 * len(positions), verbose=0)
    types = []
    for shell in range(mol.nbas):
        l = mol.bas_angular(shell)
        for _ in range(mol.bas_nctr(shell)):
            types += [(l, c, PARITY[l][c]) for c in range(2 * l + 1)]
    return {"mol": mol, "moved": moved, "count": len(positions),
            "types": types[:len(types) // len(positions)],
            "overlap": mol.intor("int1e_ovlp"),
            "core": mol.intor("int1e_kin") + mol.intor("int1e_nuc"),
            "eri": mol.intor("int2e", aosym="s8"),
            "nuclear": mol.energy_nuc()}


def make_blocks(system, hole=0.0, localized=False, spherical=False):
    """Symmetry-adapted functions and occupations, one entry per block."""
    types, moved = system["types"], system["moved"]
    sites = list(product((1, -1), repeat=len(moved)))
    size = len(types)
    table = {}
    for signs in sites:
        for mu, (l, comp, parity) in enumerate(types):
            fixed = tuple(parity[a] for a in range(3) if a not in moved)
            key = (() if localized else signs, fixed,
                   (l, comp) if spherical else None)
            entry = table.setdefault(key, {"columns": [], "seen": set(),
                                           "up": 0, "down": 0, "core": False})
            column = np.zeros(size * len(sites))
            for k, site in enumerate(sites):
                phase = 1.0
                for g, axis, s in zip(signs, moved, site):
                    if s < 0:
                        phase *= g * parity[axis]
                column[k * size + mu] = phase / np.sqrt(len(sites))
            entry["columns"].append(column)
            if (signs, l, comp) not in entry["seen"]:
                entry["seen"].add((signs, l, comp))
                entry["up"] += FILLING[l][0]
                entry["down"] += FILLING[l][1]
                if (l, comp) == (1, 2) and all(g > 0 for g in signs):
                    entry["core"] = True
    blocks = []
    for entry in table.values():
        up, down = np.ones(entry["up"]), np.ones(entry["down"])
        if entry["core"]:
            down[-1] -= hole
        blocks.append((np.array(entry["columns"]).T, (up, down), entry["core"]))
    return blocks


def fock_and_energy(system, density):
    coulomb, exchange = scf.hf.dot_eri_dm(system["eri"], density, hermi=1)
    fock = system["core"] + coulomb[0] + coulomb[1] - exchange
    energy = 0.5 * np.einsum("sij,sji->", system["core"] + fock, density)
    return fock, energy + system["nuclear"]


def extrapolate(focks, errors):
    """Pulay extrapolation with normalized error vectors."""
    flat = np.array([e.ravel() for e in errors])
    weight = 1.0 / np.linalg.norm(flat, axis=1)
    unit = flat * weight[:, None]
    mix = np.linalg.lstsq(unit @ unit.T, weight, rcond=1e-12)[0] * weight
    mix /= mix.sum()
    return np.einsum("k,ksij->sij", mix, np.array(focks))


def solve(system, blocks, guess, follow=False):
    """Self-consistent field; 'follow' occupies the orbitals nearest the guess."""
    overlap = system["overlap"]
    density = np.array(guess)
    target = [overlap @ d @ overlap for d in density]
    focks, errors = [], []
    occupied, core_orbital = None, None
    for step in range(150):
        fock, energy = fock_and_energy(system, density)
        error = fock @ density @ overlap
        error = error - error.transpose(0, 2, 1)
        if step and abs(error).max() < 1e-6:
            return {"energy": energy, "density": density, "fock": fock,
                    "occupied": occupied, "core_orbital": core_orbital}
        if step:
            focks, errors = (focks + [fock])[-8:], (errors + [error])[-8:]
            fock = extrapolate(focks, errors)
        density = np.zeros_like(density)
        occupied = [[], []]
        for columns, fillings, has_core in blocks:
            metric = columns.T @ overlap @ columns
            for spin in (0, 1):
                filling = fillings[spin]
                if len(filling) == 0:
                    continue
                vectors = eigh(columns.T @ fock[spin] @ columns, metric)[1]
                vectors = columns @ vectors
                if follow:
                    likeness = np.einsum("pi,pq,qi->i", vectors, target[spin],
                                         vectors, optimize=True)
                    vectors = vectors[:, np.argsort(-likeness)]
                chosen = vectors[:, :len(filling)]
                density[spin] += (chosen * filling) @ chosen.T
                occupied[spin].append(chosen[:, filling > 0.5])
                if has_core and spin == 1:
                    core_orbital = chosen[:, -1]
        occupied = [np.hstack(o) for o in occupied]
    raise RuntimeError("self-consistent field did not converge")


def neutral_atom(system):
    guess = np.asarray(scf.hf.init_guess_by_minao(system["mol"]))
    return solve(system, make_blocks(system, spherical=True),
                 np.array([guess / 2, guess / 2]))


def relax_hole(system, neutral, hole):
    """Frozen-orbital energy, relaxed state and relaxation energy."""
    h = neutral["core_orbital"]
    frozen = neutral["density"].copy()
    frozen[1] -= hole * np.outer(h, h)
    frozen_energy = fock_and_energy(system, frozen)[1]
    state = solve(system, make_blocks(system, hole=hole), frozen, follow=True)
    return frozen_energy, state, frozen_energy - state["energy"]


# ---- One atom, larger basis: relaxation as a function of hole occupation ----
atom = make_system("def2-tzvp")
ground = neutral_atom(atom)
h = ground["core_orbital"]
level = h @ ground["fock"][1] @ h
numbers = (1, 2, 3, 4, 8)
relaxation = {}
for n in numbers:
    frozen_energy, state, relaxation[n] = relax_hole(atom, ground, 1.0 / n)
    # Frozen energy must be linear in the hole occupation.
    assert abs(frozen_energy - ground["energy"] + level / n) < 1e-6
ionization = -level - relaxation[1]

# ---- Linear response from the orbital Hessian of the neutral atom ----
full_eri = ao2mo.restore(1, atom["eri"], atom["overlap"].shape[0])


def integrals(a, b, c, d):
    return np.einsum("pqrs,pa,qb,rc,sd->abcd", full_eri, a, b, c, d,
                     optimize=True)


occ, vir, e_occ, e_vir = [], [], [], []
for spin, electrons in enumerate((15, 10)):
    energies, vectors = eigh(ground["fock"][spin], atom["overlap"])
    occ.append(vectors[:, :electrons])
    vir.append(vectors[:, electrons:])
    e_occ.append(energies[:electrons])
    e_vir.append(energies[electrons:])
    assert abs(occ[spin] @ occ[spin].T - ground["density"][spin]).max() < 1e-4
sizes = [vir[s].shape[1] * occ[s].shape[1] for s in (0, 1)]
rows = []
for s in (0, 1):
    row = []
    for t in (0, 1):
        direct = integrals(vir[s], occ[s], vir[t], occ[t])
        part = 2 * direct
        if s == t:
            part = part - direct.transpose(0, 3, 2, 1)
            part = part - integrals(vir[s], vir[s], occ[s],
                                    occ[s]).transpose(0, 2, 1, 3)
        part = part.reshape(sizes[s], sizes[t])
        if s == t:
            part = part + np.diag((e_vir[s][:, None] - e_occ[s]).ravel())
        row.append(part)
    rows.append(row)
hessian = np.block(rows)
hole_j, hole_k = scf.hf.dot_eri_dm(atom["eri"], np.outer(h, h), hermi=1)
potential = [-hole_j, -(hole_j - hole_k)]
drive = np.concatenate([(vir[s].T @ potential[s] @ occ[s]).ravel()
                        for s in (0, 1)])
linear = drive @ np.linalg.solve(hessian, drive)
small, double = [relax_hole(atom, ground, x)[2] / x**2 for x in (0.02, 0.04)]
limit = 2 * small - double
assert linear > 0
# Remaining error of the extrapolation is second order in the hole occupation.
assert abs(limit / linear - 1) < 3e-3

# ---- Complete two-atom and four-atom systems, smaller basis ----
FAR = 3.0
atom_s = make_system("def2-svp")
ground_s = neutral_atom(atom_s)
level_s = ground_s["core_orbital"] @ ground_s["fock"][1] @ ground_s["core_orbital"]
fraction_s, ion_s = {}, None
for n in (1, 2, 4):
    _, state, fraction_s[n] = relax_hole(atom_s, ground_s, 1.0 / n)
    if n == 1:
        ion_s = state
cluster_relax, cluster_frozen = {}, {}
for n, moved in ((2, (0,)), (4, (0, 1))):
    cluster = make_system("def2-svp", moved, FAR)
    start = np.array([block_diag(*[d] * n) for d in ground_s["density"]])
    neutral = solve(cluster, make_blocks(cluster), start)
    frozen_energy, state, cluster_relax[n] = relax_hole(cluster, neutral, 1.0)
    cluster_frozen[n] = frozen_energy - neutral["energy"]
    assert abs(cluster_frozen[n] + level_s) * EV < 2e-3
    assert abs(cluster_relax[n] - n * fraction_s[n]) * EV < 2e-3
    if n == 2:
        pair, symmetric_energy = cluster, state["energy"]


def localized_pair(system):
    guess = np.array([block_diag(a, b) for a, b in
                      zip(ion_s["density"], ground_s["density"])])
    return solve(system, make_blocks(system, hole=1.0, localized=True),
                 guess, follow=True)


local = localized_pair(pair)
gap = symmetric_energy - local["energy"]
assert gap > 0
assert abs(gap - (fraction_s[1] - 2 * fraction_s[2])) * EV < 2e-3

# Coupling of the two mirror-image localized determinants.
signs = np.diag([float(t[2][0]) for t in pair["types"]])
mirror = np.kron(np.array([[0.0, 1.0], [1.0, 0.0]]), signs)
left = local["occupied"]
right = [mirror @ c for c in left]
cross_up = left[0].T @ pair["overlap"] @ right[0]
transition_up = right[0] @ np.linalg.solve(cross_up, left[0].T)
u, singular, vt = np.linalg.svd(left[1].T @ pair["overlap"] @ right[1])
bra, ket = left[1] @ u, right[1] @ vt.T
transition_down = (ket[:, :-1] / singular[:-1]) @ bra[:, :-1].T
tj, tk = scf.hf.dot_eri_dm(pair["eri"],
                           np.array([transition_up, transition_down]), hermi=0)
element = bra[:, -1] @ (pair["core"] + tj[0] + tj[1] - tk[1]) @ ket[:, -1]
coupling = abs(np.linalg.det(cross_up) * np.prod(singular[:-1]) * element)
assert singular[-1] < 1e-6 and singular[-2] > 0.1
assert coupling * EV < 1e-4

# ---- Sizes of neglected effects ----
spacings = (1.2, 1.8)
polarization = []
for spacing in spacings:
    near = make_system("def2-svp", (0,), spacing)
    start = np.array([block_diag(d, d) for d in ground_s["density"]])
    neutral = solve(near, make_blocks(near), start)
    ion_cost = localized_pair(near)["energy"] - neutral["energy"]
    polarization.append(ion_s["energy"] - ground_s["energy"] - ion_cost)
assert min(polarization) > 0
exponent = (np.log(polarization[0] / polarization[1])
            / np.log(spacings[1] / spacings[0]))
assert 3.5 < exponent < 5.0

relativistic = dict(atom)
relativistic["core"] = scf.UHF(atom["mol"]).sfx2c1e().get_hcore()
ground_r = solve(relativistic, make_blocks(relativistic, spherical=True),
                 ground["density"])
_, ion_r, relaxation_r = relax_hole(relativistic, ground_r, 1.0)
ionization_r = ion_r["energy"] - ground_r["energy"]

pair_loss = 0.0
for spin in (0, 1):
    amplitude = integrals(h[:, None], vir[1], occ[spin], vir[spin])[0]
    gaps = (level + e_occ[spin][None, :, None] - e_vir[1][:, None, None]
            - e_vir[spin][None, None, :])
    if spin == 1:
        amplitude = (amplitude - amplitude.transpose(2, 1, 0)) / np.sqrt(2)
    pair_loss += np.sum(amplitude**2 / gaps)

wavelength_nm = 13.5
photon = constants.h * constants.c / (wavelength_nm * 1e-9) / constants.e
assert photon > -level * EV

# ---- Output ----
print("Mn atom, UHF, def2-TZVP without f; minority-spin 3p_z hole")
print(f"photon wavelength: {wavelength_nm:.1f} nm")
print(f"photon energy: {photon:.2f} eV")
print(f"frozen-orbital ionization energy: {-level * EV:.3f} eV")
print(f"relaxed ionization energy, localized hole: {ionization * EV:.3f} eV")
print(f"linear-response relaxation R (Hessian): {linear * EV:.4f} eV")
print(f"R from small-hole SCF extrapolation: {limit * EV:.4f} eV")
for n in numbers:
    spread = n * relaxation[n]
    print(f"n={n}: R/n = {linear * EV / n:.4f} eV; "
          f"full n*r(1/n) = {spread * EV:.4f} eV; "
          f"full ratio to n=1 = {spread / relaxation[1]:.4f}")
for n in (1, 2):
    kinetic = photon + (level + n * relaxation[n]) * EV
    print(f"photoelectron energy from mean field, n={n}: {kinetic:.3f} eV")
print("Cluster checks, UHF, def2-SVP without f")
print(f"nearest-neighbour spacing: {FAR:.1f} nm")
print(f"one-atom frozen ionization energy: {-level_s * EV:.4f} eV")
print(f"one-atom full relaxation: {fraction_s[1] * EV:.4f} eV")
for n in (2, 4):
    print(f"{n} atoms: frozen ionization = {cluster_frozen[n] * EV:.4f} eV")
    print(f"{n} atoms: relaxation, symmetric hole = "
          f"{cluster_relax[n] * EV:.4f} eV; "
          f"n*r(1/n) = {n * fraction_s[n] * EV:.4f} eV")
print(f"2 atoms: symmetric minus localized energy = {gap * EV:.4f} eV")
print(f"2 atoms: localized-state coupling = {coupling * EV:.1e} eV")
print("Neglected effects (limited basis: polarization and pair correlation too low, relativistic changes too high)")
print(f"nonlinear part of localized relaxation: "
      f"{(relaxation[1] - linear) * EV:.4f} eV")
for spacing, value in zip(spacings, polarization):
    print(f"neighbour polarization at {spacing:.1f} nm: "
          f"{value * EV * 1000:.3f} meV")
print(f"fitted inverse power of distance: {exponent:.2f}")
print(f"scalar-relativistic change of relaxation: "
      f"{(relaxation_r - relaxation[1]) * EV:.4f} eV")
print(f"scalar-relativistic change of ionization energy: "
      f"{(ionization_r - ionization) * EV:.4f} eV")
print(f"second-order pair correlation lost with 3p electron: "
      f"{-pair_loss * EV:.3f} eV")
print("checks complete")
```

It prints:

```
Mn atom, UHF, def2-TZVP without f; minority-spin 3p_z hole
photon wavelength: 13.5 nm
photon energy: 91.84 eV
frozen-orbital ionization energy: 60.755 eV
relaxed ionization energy, localized hole: 55.074 eV
linear-response relaxation R (Hessian): 6.4816 eV
R from small-hole SCF extrapolation: 6.4827 eV
n=1: R/n = 6.4816 eV; full n*r(1/n) = 5.6817 eV; full ratio to n=1 = 1.0000
n=2: R/n = 3.2408 eV; full n*r(1/n) = 3.0309 eV; full ratio to n=1 = 0.5334
n=3: R/n = 2.1605 eV; full n*r(1/n) = 2.0665 eV; full ratio to n=1 = 0.3637
n=4: R/n = 1.6204 eV; full n*r(1/n) = 1.5674 eV; full ratio to n=1 = 0.2759
n=8: R/n = 0.8102 eV; full n*r(1/n) = 0.7969 eV; full ratio to n=1 = 0.1403
photoelectron energy from mean field, n=1: 36.767 eV
photoelectron energy from mean field, n=2: 34.116 eV
Cluster checks, UHF, def2-SVP without f
nearest-neighbour spacing: 3.0 nm
one-atom frozen ionization energy: 60.7229 eV
one-atom full relaxation: 5.0222 eV
2 atoms: frozen ionization = 60.7229 eV
2 atoms: relaxation, symmetric hole = 2.7027 eV; n*r(1/n) = 2.7027 eV
4 atoms: frozen ionization = 60.7229 eV
4 atoms: relaxation, symmetric hole = 1.4069 eV; n*r(1/n) = 1.4069 eV
2 atoms: symmetric minus localized energy = 2.3196 eV
2 atoms: localized-state coupling = 6.4e-13 eV
Neglected effects (limited basis: polarization and pair correlation too low, relativistic changes too high)
nonlinear part of localized relaxation: -0.8000 eV
neighbour polarization at 1.2 nm: 2.131 meV
neighbour polarization at 1.8 nm: 0.420 meV
fitted inverse power of distance: 4.01
scalar-relativistic change of relaxation: 0.0664 eV
scalar-relativistic change of ionization energy: 0.3164 eV
second-order pair correlation lost with 3p electron: 1.292 eV
checks complete
```
